# Angle-dependent exchange field in a superconductor between two insulating ferromagnets: a program that tests the result

```python
# Result under test: a thin diffusive superconductor (thickness d) between two
# identical insulating ferromagnets feels a uniform exchange field
#     h = h_P cos(theta/2),   h_P = 2 K / d,
# theta = angle between the magnetizations, K = interface exchange strength
# (energy x length), exchange term -h.sigma, so coherence peaks at Delta +- h.
# Energies in meV, lengths in nm. omega = Matsubara energy, hD = hbar*D.
# Matrices are split as A = a0 + i alpha.sigma (normal part of g) and
# B = b0 + i beta.sigma (pair part of g), with g = tau3 A + tau1 B.
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid
from scipy.optimize import brentq, fsolve
from scipy.special import expit

meV = 1e-3 * const.e
kB = const.k / meV
muB = const.physical_constants["Bohr magneton"][0] / meV

# Rough values typical of a thin Al film between EuS layers
d = 4.0
D_cm2 = 5.0
Delta0 = 0.30
h_P = 0.15
T = 0.3
v_fermi = 2.0e6
b_so = 0.05          # spin-orbit scattering energy divided by Delta0
B_inplane = 0.02     # tesla
mismatch = 0.10      # (K1-K2)/mean K
hD = const.hbar * D_cm2 * 1e-4 / meV * 1e18
K = h_P * d / 2
kT = kB * T
omega0 = np.pi * kT
xi = np.sqrt(hD / Delta0)


def parts(x):
    """Normal and pair parts of g from the matrix angle u + i v.sigma."""
    u, v = x[:, 0], x[:, 1:]
    size = np.sqrt(np.sum(v**2, axis=1) + 1e-30)
    shc = (np.sinh(size) / size)[:, None] * v
    a0, b0 = np.cos(u) * np.cosh(size), np.sin(u) * np.cosh(size)
    return a0, -np.sin(u)[:, None] * shc, b0, np.cos(u)[:, None] * shc


def neighbour_sum(f):
    s = np.zeros_like(f)
    s[1:] += f[:-1]
    s[:-1] += f[1:]
    return s


def uniform_angle(omega, h):
    return np.arctan(Delta0 / (omega - 1j * h))


def four(chi):
    s, c = np.sin(chi), np.cos(chi)
    return np.array([c.real, c.imag, s.real, s.imag])


def solve_film(theta, thick, K1, K2, omega, cells=16):
    """Solve the position-dependent Usadel equation by Newton iteration.
    Returns film-averaged components of g and the exchange field read from it."""
    step = thick / cells
    width = np.full(cells + 1, step)
    width[[0, -1]] = step / 2
    source = np.zeros((cells + 1, 2))          # components (x, z)
    sn, cs = np.sin(theta / 2), np.cos(theta / 2)
    source[0] = K1 * np.array([sn, cs])
    source[-1] = K2 * np.array([-sn, cs])
    link = hD / (2 * step)

    def residual(flat):
        a0, al, b0, be = parts(flat.reshape(-1, 3))
        p0 = width * omega + link * neighbour_sum(a0)
        p = -source + link * neighbour_sum(al)
        q0 = width * Delta0 + link * neighbour_sum(b0)
        q = link * neighbour_sum(be)
        r0 = p0 * b0 - np.sum(p * be, 1) - q0 * a0 + np.sum(q * al, 1)
        r = (p0[:, None] * be + b0[:, None] * p
             - q0[:, None] * al - a0[:, None] * q)
        return np.column_stack([r0, r]).ravel()

    guess = uniform_angle(omega, (K1 + K2) * cs / thick)
    x = np.tile([guess.real, 0.0, guess.imag], cells + 1)
    eps = 1e-5
    for _ in range(15):
        jac = np.empty((x.size, x.size))
        for j in range(x.size):
            e = np.zeros(x.size)
            e[j] = eps
            jac[:, j] = (residual(x + e) - residual(x - e)) / (2 * eps)
        change = np.linalg.solve(jac, -residual(x))
        x = x + change
        if np.max(np.abs(change)) < 1e-11:
            break
    assert np.max(np.abs(residual(x))) < 1e-9
    w = width / thick
    a0, al, b0, be = [w @ f for f in parts(x.reshape(-1, 3))]
    field = -Delta0 * (al * b0 - a0 * be) / (b0**2 + be @ be)
    return np.array([a0, al[1], b0, be[1]]), field


def corrected_angle(omega, h, flip=0.0, conserve=0.0, so=0.0):
    """Uniform film with weak spin-dependent depairing and spin-orbit terms."""
    def eq(y):
        chi = y[0] + 1j * y[1]
        r = ((omega - 1j * h) * np.sin(chi) - Delta0 * np.cos(chi)
             + flip * np.sin(2 * y[0]) + conserve * np.sin(2 * chi)
             + so * np.sin(2j * y[1]))
        return [r.real, r.imag]
    start = uniform_angle(omega, h)
    y = fsolve(eq, [start.real, start.imag], xtol=1e-13)
    assert np.max(np.abs(eq(y))) < 1e-10
    return y[0] + 1j * y[1]


# Field read from the full solution against the cosine law
angles = np.array([0.0, 60.0, 90.0, 120.0, 180.0])
read_field = []
worst = 0.0
for deg in angles:
    th = np.radians(deg)
    for omega in (omega0, 5 * omega0):
        _, field = solve_film(th, d, K, K, omega)
        target = np.array([0.0, h_P * np.cos(th / 2)])
        worst = max(worst, np.linalg.norm(field - target) / h_P)
        if omega == omega0:
            read_field.append(np.linalg.norm(field))
assert worst < 5e-3

# Leading error: size, angle dependence and thickness scaling
kappa = K**2 / hD
worst_corr = 0.0
for deg in (0.0, 90.0, 180.0):
    th = np.radians(deg)
    h = h_P * np.cos(th / 2)
    full, _ = solve_film(th, d, K, K, omega0)
    lead = four(uniform_angle(omega0, h))
    second = four(corrected_angle(omega0, h, kappa * np.sin(th / 2)**2,
                                  kappa * np.cos(th / 2)**2 / 3))
    err = np.linalg.norm(full - second) / np.linalg.norm(full - lead)
    worst_corr = max(worst_corr, err)
assert worst_corr < 0.05
right = np.pi / 2
lead90 = four(uniform_angle(omega0, h_P * np.cos(right / 2)))
dev_full = np.linalg.norm(solve_film(right, d, K, K, omega0)[0] - lead90)
dev_half = np.linalg.norm(solve_film(right, d / 2, K / 2, K / 2, omega0)[0]
                          - lead90)
scaling = dev_full / dev_half
assert 3.7 < scaling < 4.3

# Unequal interfaces
K1, K2 = K * (1 + mismatch / 2), K * (1 - mismatch / 2)
for th in (right, np.pi):
    rule = np.sqrt(K1**2 + K2**2 + 2 * K1 * K2 * np.cos(th)) / d
    found = np.linalg.norm(solve_film(th, d, K1, K2, omega0)[1])
    assert abs(found - rule) < 5e-3 * h_P
residual_ap = rule

# Clean lattice film: lowest Bogoliubov-de Gennes energies (hopping = 1)
sites, level, pair, J = 12, 5, 1e-3, 1e-3
hop = -np.eye(sites, k=1) - np.eye(sites, k=-1)
energies, states = np.linalg.eigh(hop)
sx = np.array([[0.0, 1.0], [1.0, 0.0]])
sz = np.diag([1.0, -1.0])
isy = np.array([[0.0, 1.0], [-1.0, 0.0]])
bdg_error = 0.0
for deg in angles:
    th = np.radians(deg)
    H = np.kron(hop - energies[level] * np.eye(sites), np.eye(2))
    H[:2, :2] -= J * sz
    H[-2:, -2:] -= J * (np.cos(th) * sz + np.sin(th) * sx)
    P = np.kron(np.eye(sites), pair * isy)
    E = np.linalg.eigvalsh(np.block([[H, P], [P.T, -H]]))
    low = np.sort(E[E > 0])[:2]
    h_level = 2 * J * states[0, level]**2 * np.cos(th / 2)
    bdg_error = max(bdg_error,
                    np.max(np.abs(low - [pair - h_level, pair + h_level])))
bdg_scale = 2 * J * states[0, level]**2
assert bdg_error < 5e-3 * bdg_scale


# Self-consistent gap and free energy in the effective field
def gap_function(gap, h):
    u = np.linspace(0, np.arccosh(2.0 / gap), 4001)
    E = gap * np.cosh(u)
    occupied = expit(-(E - h) / kT) + expit(-(E + h) / kT)
    return np.log(gap / Delta0) + trapezoid(occupied, u)


def solve_gap(h):
    return brentq(gap_function, 0.2, Delta0 * 1.001, args=(h,), xtol=1e-13)


Tc0 = Delta0 * np.exp(np.euler_gamma) / (np.pi * kB)
gap_P = solve_gap(h_P)
w_n = np.pi * kT * (2 * np.arange(20000) + 1)
matsubara = 2 * np.pi * kT * np.sum(
    1 / w_n - (1 / np.sqrt((w_n - 1j * h_P)**2 + gap_P**2)).real)
assert abs(matsubara - np.log(Tc0 / T)) < 1e-5
grid = np.linspace(1e-6, gap_P, 600)
free_P = trapezoid([2 * g * gap_function(g, h_P) for g in grid], grid)
low_T = -Delta0**2 / 2 + h_P**2 + np.pi**2 / 3 * kT**2
assert free_P < 0 and abs(free_P - low_T) < 3e-4

# Spin-orbit scattering: reduction of the field felt by the pairs
so = b_so * Delta0


def so_factor(h):
    chi = corrected_angle(omega0, h, so=so)
    return -(Delta0 / np.tan(chi)).imag / h


root = np.sqrt(omega0**2 + Delta0**2)
so_linear = root / (root + 2 * so)
assert abs(so_factor(1e-3) - so_linear) < 1e-4

# Other neglected effects
orbital = hD * (const.e * B_inplane * d * 1e-9 / const.hbar)**2 * 1e-18 / 6
smear = 4 * np.arccosh(np.sqrt(2)) * kT
angle_limit = np.degrees(2 * np.arccos(smear / (2 * h_P)))
d_thick = 30.0
K_thick = h_P * d_thick / 2
thick_field = np.linalg.norm(
    solve_film(right, d_thick, K_thick, K_thick, omega0)[1])

print(f"film thickness d = {d:.1f} nm")
print(f"diffusion constant D = {D_cm2:.1f} cm2/s")
print(f"hbar*D = {hD:.1f} meV nm2")
print(f"rough Fermi velocity = {v_fermi:.1e} m/s")
print(f"mean free path 3D/v = {3*D_cm2*1e-4/v_fermi*1e9:.2f} nm")
print(f"zero-field gap Delta0 = {Delta0:.3f} meV")
print(f"critical temperature without exchange = {Tc0:.2f} K")
print(f"temperature T = {T:.2f} K, kT = {kT:.4f} meV")
print(f"length xi = sqrt(hbar D/Delta0) = {xi:.1f} nm")
print(f"interface strength K = {K:.3f} meV nm")
print(f"parallel field h_P = {h_P:.3f} meV = {h_P/muB:.2f} T (h/muB)")
print(f"zero-T pair-breaking limit Delta0/sqrt2 = {Delta0/np.sqrt(2):.3f} meV")
print(f"parallel free energy S-N = {free_P:.4f} meV2 x DOS per spin")
print("theta(deg) h_law h_full-solution Delta Delta-h Delta+h (meV)")
for deg, hr in zip(angles, read_field):
    h = h_P * np.cos(np.radians(deg) / 2)
    g = solve_gap(h)
    print(f"{deg:5.0f} {h:.4f} {hr:.4f} {g:.4f} {g-h:.4f} {g+h:.4f}")
print(f"largest field error, full solution = {100*worst:.3f} % of h_P")
print(f"part of leading error left unexplained = {100*worst_corr:.2f} %")
print(f"error ratio, d against d/2 at fixed h_P = {scaling:.3f}")
print(f"lattice film: largest peak error = {100*bdg_error/bdg_scale:.4f} % of parallel h")
print(f"kappa = K^2/(hbar D) = {kappa:.2e} meV")
print(f"antiparallel depairing 2*kappa = {2*kappa:.2e} meV")
print(f"spin-orbit energy / Delta0 (rough) = {b_so:.2f}")
print(f"spin-orbit field factor, weak field = {so_linear:.3f}")
print(f"spin-orbit field factor, theta=0 = {so_factor(h_P):.3f}")
print(f"spin-orbit field factor, theta=120 deg = {so_factor(h_P/2):.3f}")
print(f"interface mismatch (K1-K2)/mean = {100*mismatch:.0f} %")
print(f"antiparallel field left by mismatch = {residual_ap:.4f} meV")
print(f"in-plane applied field = {B_inplane:.3f} T")
print(f"its Zeeman energy muB*B = {muB*B_inplane:.5f} meV")
print(f"its orbital depairing energy = {orbital:.2e} meV")
print(f"thermal width of normal-probe conductance = {smear:.4f} meV")
print(f"angle where 2h equals that width = {angle_limit:.1f} deg")
print(f"thick film d = {d_thick:.0f} nm, same h_P, theta = 90 deg:")
print(f"  law {h_P*np.cos(right/2):.4f} meV, full {thick_field:.4f} meV")
print(f"  kappa = {K_thick**2/hD:.4f} meV")
print("all good")
```

Printed output:

```
film thickness d = 4.0 nm
diffusion constant D = 5.0 cm2/s
hbar*D = 329.1 meV nm2
rough Fermi velocity = 2.0e+06 m/s
mean free path 3D/v = 0.75 nm
zero-field gap Delta0 = 0.300 meV
critical temperature without exchange = 1.97 K
temperature T = 0.30 K, kT = 0.0259 meV
length xi = sqrt(hbar D/Delta0) = 33.1 nm
interface strength K = 0.300 meV nm
parallel field h_P = 0.150 meV = 2.59 T (h/muB)
zero-T pair-breaking limit Delta0/sqrt2 = 0.212 meV
parallel free energy S-N = -0.0203 meV2 x DOS per spin
theta(deg) h_law h_full-solution Delta Delta-h Delta+h (meV)
    0 0.1500 0.1501 0.2997 0.1497 0.4497
   60 0.1299 0.1300 0.2998 0.1699 0.4298
   90 0.1061 0.1061 0.2999 0.1939 0.4060
  120 0.0750 0.0750 0.3000 0.2250 0.3750
  180 0.0000 0.0000 0.3000 0.3000 0.3000
largest field error, full solution = 0.059 % of h_P
part of leading error left unexplained = 0.53 %
error ratio, d against d/2 at fixed h_P = 4.004
lattice film: largest peak error = 0.0005 % of parallel h
kappa = K^2/(hbar D) = 2.73e-04 meV
antiparallel depairing 2*kappa = 5.47e-04 meV
spin-orbit energy / Delta0 (rough) = 0.05
spin-orbit field factor, weak field = 0.912
spin-orbit field factor, theta=0 = 0.906
spin-orbit field factor, theta=120 deg = 0.910
interface mismatch (K1-K2)/mean = 10 %
antiparallel field left by mismatch = 0.0075 meV
in-plane applied field = 0.020 T
its Zeeman energy muB*B = 0.00116 meV
its orbital depairing energy = 8.10e-07 meV
thermal width of normal-probe conductance = 0.0911 meV
angle where 2h equals that width = 144.6 deg
thick film d = 30 nm, same h_P, theta = 90 deg:
  law 0.1061 meV, full 0.1088 meV
  kappa = 0.0154 meV
all good
```
